# Why PBE can underestimate metal vacancy energies more than LDA: verification in Python

```python
"""
Result under test: PBE lowers a metal vacancy energy relative to LDA because
it lowers the exchange-correlation (xc) energy of the density edge. For flat
surfaces its error against exact exchange + RPA is larger than that of LDA.
Symbols: rs = electron-sphere radius, nbar = host density, sigma = surface
energy, delta = energy change relative to LDA. Internally: hartree and bohr.
Host: stabilized jellium, a uniform background with a constant potential
inside it that makes the chosen density the equilibrium density.
RPA reference: the nonlocal part of exact exchange + RPA, added to LDA.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy import fft
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit, xlogy
from pyscf.dft import libxc

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
SURFACE_UNIT = HARTREE_EV * sc.e / BOHR**2
RS, VALENCE, TEMPERATURE = 2.1, 3.0, 400.0
LDA, PBE = "LDA_X,LDA_C_PW_MOD", "GGA_X_PBE,GGA_C_PBE"
AM05 = "GGA_X_AM05,GGA_C_AM05"


def density_of(rs):
    return 3 / (4 * np.pi * rs**3)


def xc_terms(code, n, gradient=None):
    """Energy per volume and derivatives by density and squared gradient."""
    shape = n.shape
    rho = np.maximum(n, 1e-14).ravel()
    if "GGA" in code:
        rho = np.vstack([rho] + [g.ravel() for g in gradient])
    exc, vxc = libxc.eval_xc(code, rho, spin=0, deriv=1)[:2]
    energy = np.asarray(exc).reshape(shape) * n
    v_density = np.asarray(vxc[0]).reshape(shape)
    v_sigma = np.asarray(vxc[1]).reshape(shape) if "GGA" in code else None
    return energy, v_density, v_sigma


def uniform_xc(code, n):
    return float(xc_terms(code, np.array([n]))[0][0] / n)


def stabilizing_potential(rs):
    n = density_of(rs)

    def energy(x):
        return 0.3 * (3 * np.pi**2 * x)**(2 / 3) + uniform_xc(LDA, x)
    h = 1e-4
    return -(energy(n * (1 + h)) - energy(n * (1 - h))) / (2 * h)


def unit_gauss(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def pulay_step(history, precondition):
    """Next density from (density, residual) pairs; keeps the last seven."""
    del history[:-7]
    n, r = history[-1]
    if len(history) > 1:
        dn = np.array([(old - n).ravel() for old, _ in history[:-1]])
        dr = np.array([(old - r).ravel() for _, old in history[:-1]])
        weights = np.linalg.lstsq(dr.T, -r.ravel(), rcond=1e-10)[0]
        n = n + (weights @ dn).reshape(n.shape)
        r = r + (weights @ dr).reshape(r.shape)
    return n + precondition(r)


# ---------- uniform-gas RPA correlation ----------
def lindhard_closed(q, u):
    """Response shape; q in units of kF, frequency = q * u in kF^2."""
    log = np.log1p(2 * q / ((1 - q / 2)**2 + u**2))
    angle = np.arctan((1 + q / 2) / u) + np.arctan((1 - q / 2) / u)
    return 0.5 * (1 + (1 + u**2 - q**2 / 4) / (2 * q) * log - u * angle)


def lindhard_series(q, z):
    """The same shape for large |z|, with z = q/2 + i u."""
    total = sum(4 / ((2 * m + 1) * (2 * m + 3)) * z**(-(2 * m + 1))
                for m in range(12))
    return total.real / (2 * q)


def bulk_rpa(rs):
    """Correlation energy per electron from the Lindhard response."""
    n = density_of(rs)
    kf = (3 * np.pi**2 * n)**(1 / 3)
    x, w = unit_gauss(80)
    q = (x / (1 - x))[:, None]
    wq = (w / (1 - x)**2)[:, None]
    u = (x / (1 - x))[None, :]
    wu = (w / (1 - x)**2)[None, :]
    z = q / 2 + 1j * u
    large = np.abs(z) > 5
    shape = np.where(large, lindhard_series(q, np.where(large, z, 5.0)),
                     lindhard_closed(q, u))
    y = 4 * np.pi / (q * kf)**2 * kf / np.pi**2 * shape
    small = np.abs(y) < 1e-3
    value = np.where(small, -y**2 / 2 + y**3 / 3,
                     np.log1p(np.where(small, 0, y)) - y)
    total = np.sum(wq * wu * q**3 * kf**5 * value)
    return total / (2 * np.pi**2 * 2 * np.pi * n)


def rpa_fit(n):
    """Perdew-Wang interpolation for the RPA uniform gas."""
    rs = (3 / (4 * np.pi * np.maximum(n, 1e-14)))**(1 / 3)
    a = 0.0310907
    series = (5.1486 * rs**0.5 + 1.6483 * rs + 0.23647 * rs**1.5
              + 0.20614 * rs**1.75)
    return -2 * a * (1 + 0.082477 * rs) * np.log1p(1 / (2 * a * series))


# ---------- flat surface: self-consistent slab ----------
def slab_energies(width, rpa_scale):
    """Surface energies of one slab: local, gradient and RPA-based."""
    nbar = density_of(RS)
    margin, ns, ng, nc = 8.0, 84, 200, 64
    box = width + 2 * margin
    z = (np.arange(ng) + 0.5) * box / ng
    dz = box / ng
    k = np.arange(1, ns + 1) * np.pi / box
    sines = np.sqrt(2 / box) * np.sin(np.outer(k, z))
    slopes = np.sqrt(2 / box) * k[:, None] * np.cos(np.outer(k, z))
    p = np.arange(2 * ns + 1) * np.pi / box
    cosines = np.cos(np.outer(p, z))
    norm2 = np.full(len(p), 2 / box)
    norm2[0] = 1 / box
    step = np.zeros(len(p))
    step[0] = width / box
    step[1:] = 2 / box * (np.sin(p[1:] * (margin + width))
                          - np.sin(p[1:] * margin)) / p[1:]
    shift = stabilizing_potential(RS)
    electrons = nbar * width
    n = expit((width / 2 - np.abs(z - box / 2)) / 0.6)
    n *= electrons / (n.sum() * dz)

    def hamiltonian(n):
        coefficients = norm2 * (cosines @ n) * dz
        v = shift * step
        v[1:] += 4 * np.pi * (coefficients - nbar * step)[1:] / p[1:]**2
        potential = v @ cosines + xc_terms(LDA, n)[1]
        return np.diag(k**2 / 2) + (sines * potential) @ sines.T * dz

    def occupy(levels):
        for m in range(1, len(levels)):
            mu = (np.pi * electrons + levels[:m].sum()) / m
            if mu <= levels[m]:
                return m, mu
        raise RuntimeError("too few subbands")

    residual = 1.0
    history = []
    for _ in range(200):
        n = 0.5 * (n + n[::-1])
        e, c = eigh(hamiltonian(n), subset_by_index=[0, 11])
        m, mu = occupy(e)
        new = ((mu - e[:m]) / np.pi) @ (c[:, :m].T @ sines)**2
        new = 0.5 * (new + new[::-1])
        residual = np.abs(new - n).sum() * dz / electrons
        if residual < 1e-6:
            break
        history.append((n, new - n))
        n = pulay_step(history, lambda r: 0.1 * r)
    assert residual < 1e-5, "slab density has not converged"

    e, c = eigh(hamiltonian(n))
    m, mu = occupy(e)
    psi = c.T @ sines
    occupation = (mu - e[:m]) / np.pi
    n = occupation @ psi[:m]**2
    dn = 2 * occupation @ (psi[:m] * (c[:, :m].T @ slopes))
    gradient = (dn, 0 * dn, 0 * dn)
    result = {}
    for name, code in (("LDA", LDA), ("PBE", PBE), ("AM05", AM05),
                       ("LDA x", "LDA_X,"), ("PBE x", "GGA_X_PBE,")):
        reference = "LDA_X," if name.endswith(" x") else LDA
        energy = xc_terms(code, n, gradient)[0].sum() * dz
        result[name] = (energy - electrons * uniform_xc(reference, nbar)) / 2

    # Pair densities and Coulomb interaction in normalized cosine functions.
    basis = cosines[:nc] * np.sqrt(norm2[:nc])[:, None]
    pairs = np.stack([(basis * psi[i]) @ psi.T * dz for i in range(m)], 1)
    flat_pairs = pairs.reshape(nc, -1)
    pc = p[:nc]
    parity = (-1.0)**np.arange(nc)
    root = np.sqrt(norm2[:nc])

    def coulomb(q):
        d = q**2 + pc**2
        edge = q**2 * (1 - parity * np.exp(-q * box))[:, None]
        edge = edge * (1 + np.outer(parity, parity)) / np.outer(d, d)
        return (np.diag(4 * np.pi / d)
                - 2 * np.pi / q * edge * np.outer(root, root))

    kf = np.sqrt(2 * (mu - e[:m]))
    a, b = kf[:, None], kf[None, :]
    occupied = pairs[:, :, :m].reshape(nc, -1)
    exchange = 0.0
    x, w = unit_gauss(200)
    for q, wq in zip(2 * kf[0] * x, 2 * kf[0] * w):
        arg1 = np.clip((q**2 + a**2 - b**2) / (2 * q * a), -1, 1)
        arg2 = np.clip((q**2 + b**2 - a**2) / (2 * q * b), -1, 1)
        product = ((a + b)**2 - q**2) * (q**2 - (a - b)**2)
        lens = (a**2 * np.arccos(arg1) + b**2 * np.arccos(arg2)
                - 0.5 * np.sqrt(np.maximum(product, 0)))
        matrix = np.sum(occupied * (coulomb(q) @ occupied), axis=0)
        exchange -= (wq * q / (2 * np.pi) / (4 * np.pi**2)
                     * np.dot(lens.ravel(), matrix))
    result["exact x"] = (exchange
                         - electrons * uniform_xc("LDA_X,", nbar)) / 2

    correlation = 0.0
    xq, wq = unit_gauss(24)
    xf, wf = unit_gauss(22)
    for x1, w1 in zip(xq, wq):
        q = 0.8 * x1 / (1 - x1)
        q_weight = 0.8 * w1 / (1 - x1)**2 * q / (2 * np.pi)
        interaction = coulomb(q)
        scale = 0.5 + 0.5 * q**2
        for x2, w2 in zip(xf, wf):
            frequency = scale * x2 / (1 - x2)
            f_weight = scale * w2 / (1 - x2)**2 / (2 * np.pi)
            s = e[None, :] - e[:m, None] + q**2 / 2 - 1j * frequency
            branch = s * np.sqrt(1 - (kf[:, None] * q / s)**2)
            factor = -2 / np.pi * kf[:, None]**2 * (1 / (s + branch)).real
            chi = (flat_pairs * factor.ravel()) @ flat_pairs.T
            product = chi @ interaction
            trace = np.trace(product)
            if abs(trace) < 1e-2:
                square = product @ product
                value = (-np.trace(square) / 2
                         - np.sum(square * product.T) / 3)
            else:
                value = np.linalg.slogdet(np.eye(nc) - product)[1] + trace
            correlation += q_weight * f_weight * value
    # Second-order energy of the wave numbers above the cosine cutoff.
    cutoff = (nc - 0.5) * np.pi / box
    correlation -= np.sum(n**2) * dz / (3 * cutoff**3)
    local = (xc_terms("LDA_X,", n)[0].sum()
             + np.sum(n * rpa_fit(n)) * rpa_scale) * dz
    result["reference"] = (result["LDA"]
                           + (exchange + correlation - local) / 2)
    return result


# ---------- vacancy: spherical void in a periodic host ----------
NG, CUTOFF, SMEARING = 24, 2.5, 0.01
K_POINTS = np.array([[1, 1, 1], [1, 1, 3], [1, 3, 3], [3, 3, 3]]) / 8
K_WEIGHTS = np.array([8, 24, 24, 8]) / 64


def fill_levels(levels, electrons):
    weights = 2 * K_WEIGHTS[:, None]

    def excess(mu):
        return np.sum(weights * expit((mu - levels) / SMEARING)) - electrons
    mu = brentq(excess, levels.min() - 1, levels.max() + 1, xtol=1e-13)
    f = expit((mu - levels) / SMEARING)
    entropy_term = SMEARING * np.sum(weights * (xlogy(f, f)
                                                + xlogy(1 - f, 1 - f)))
    return weights * f, np.sum(weights * f * levels), entropy_term


def symmetrize(n):
    for axis in range(3):
        n = 0.5 * (n + np.roll(np.flip(n, axis), 1, axis))
    return sum(n.transpose(t) for t in itertools.permutations(range(3))) / 6


def solve_void(rs, atoms, removed, code, start=None):
    """Self-consistent void; removed = electrons and background taken out."""
    nbar = density_of(rs)
    volume = atoms * VALENCE / nbar
    a = volume**(1 / 3)
    index = np.rint(np.fft.fftfreq(NG) * NG).astype(int)
    g = np.array(np.meshgrid(index, index, index, indexing="ij"))
    distance = np.sqrt(np.sum((g * a / NG)**2, axis=0))
    g = g * 2 * np.pi / a
    g2 = np.sum(g**2, axis=0)
    safe_g2 = g2.copy()
    safe_g2[0, 0, 0] = 1
    derivative = np.where(np.abs(g) > (NG / 2 - 0.5) * 2 * np.pi / a, 0, g)
    radius = (3 * removed / (4 * np.pi * nbar))**(1 / 3)
    x = np.sqrt(safe_g2) * radius
    fraction = removed / (nbar * volume)
    host = -3 * fraction * (np.sin(x) - x * np.cos(x)) / x**3
    host[0, 0, 0] = 1 - fraction
    shift = stabilizing_potential(rs)
    electrons = nbar * volume - removed

    def to_g(field):
        return fft.fftn(field) / NG**3

    def to_r(field):
        return fft.ifftn(field).real * NG**3

    def gradient(n):
        ng = to_g(n)
        return [to_r(1j * d * ng) for d in derivative]

    def xc_potential(n):
        grad = gradient(n) if "GGA" in code else None
        _, v, vs = xc_terms(code, n, grad)
        if vs is not None:
            v = v - sum(to_r(1j * d * to_g(2 * vs * component))
                        for d, component in zip(derivative, grad))
        return v

    integers = np.array(list(itertools.product(range(-6, 7), repeat=3)))
    plane_waves = []
    for point in K_POINTS:
        kinetic = 0.5 * np.sum(((integers + point) * 2 * np.pi / a)**2, 1)
        keep = kinetic < CUTOFF
        m = integers[keep]
        d = (m[:, None, :] - m[None, :, :]) % NG
        pair_index = (d[..., 0] * NG + d[..., 1]) * NG + d[..., 2]
        mm = m % NG
        place = (mm[:, 0] * NG + mm[:, 1]) * NG + mm[:, 2]
        plane_waves.append((kinetic[keep], pair_index, place))

    n = start
    if n is None:
        n = to_r(nbar * host * np.exp(-0.7 * g2))
    bands = int(0.8 * electrons) + 5
    kerker = 0.8 * g2 / (g2 + 4 * (3 * np.pi**2 * nbar)**(1 / 3) / np.pi)
    residual = 1.0
    history = []
    for _ in range(35):
        n = np.maximum(n, 1e-8)
        fixed = 4 * np.pi * (to_g(n) - nbar * host) / safe_g2
        fixed[0, 0, 0] = 0
        potential = xc_potential(n) + to_r(fixed + shift * host)
        vg = to_g(potential).real.ravel()
        levels, vectors = [], []
        for kinetic, pair_index, _place in plane_waves:
            h = vg[pair_index]
            h[np.diag_indices(len(kinetic))] += kinetic
            e, c = eigh(h, subset_by_index=[0, bands - 1])
            levels.append(e)
            vectors.append(c)
        occupation, band_energy, entropy_term = fill_levels(
            np.array(levels), electrons)
        new = np.zeros((NG, NG, NG))
        for c, f, (_kin, _pair, place) in zip(vectors, occupation,
                                              plane_waves):
            used = f > 1e-9
            wave = np.zeros((used.sum(), NG**3), complex)
            wave[:, place] = c[:, used].T
            wave = fft.ifftn(wave.reshape(-1, NG, NG, NG),
                             axes=(1, 2, 3)) * NG**3
            new += np.tensordot(f[used], np.abs(wave)**2, 1) / volume
        new = symmetrize(new)
        residual = np.max(np.abs(new - n)) / nbar
        if residual < 1e-4:
            break
        history.append((n, new - n))
        n = pulay_step(history, lambda r: to_r(kerker * to_g(r)))
    assert residual < 1e-3, "void density has not converged"

    charge = to_g(new) - nbar * host
    hartree = 2 * np.pi * volume * np.sum(
        np.where(g2 > 0, np.abs(charge)**2 / safe_g2, 0))
    grad = gradient(new)
    xc_energy = volume * np.mean(xc_terms(code, new, grad)[0])
    inside = volume * np.sum((to_g(new) * host).real)
    free_energy = (band_energy - volume * np.mean(potential * new)
                   + entropy_term + hartree + xc_energy
                   + shift * (inside - electrons))
    # Perfect host with the same sampling and smearing.
    total = nbar * volume
    count = int(0.8 * total) + 5
    free = np.array([np.sort(w[0])[:count] for w in plane_waves])
    _, kinetic_energy, host_entropy = fill_levels(free, total)
    host_energy = (kinetic_energy + host_entropy
                   + total * uniform_xc(LDA, nbar))
    fermi = 0.5 * (3 * np.pi**2 * nbar)**(2 / 3)
    expected = (0.6 * fermi * total
                - np.pi**2 / 6 * 1.5 * total / fermi * SMEARING**2)
    return {"density": new, "gradient": grad, "volume": volume, "side": a,
            "radius": radius, "distance": distance, "free": free_energy,
            "formation": free_energy - electrons / total * host_energy,
            "sampling": kinetic_energy + host_entropy - expected}


def change_from_lda(void, code):
    n, grad = void["density"], void["gradient"]
    difference = xc_terms(code, n, grad)[0] - xc_terms(LDA, n)[0]
    return void["volume"] * np.mean(difference), difference


# ---------- calculations and tests ----------
nbar = density_of(RS)
kf = (3 * np.pi**2 * nbar)**(1 / 3)
for q_test, u_test in ((0.3, 5.5), (2.0, 5.2), (11.0, 1.0)):
    closed = lindhard_closed(q_test, u_test)
    series = lindhard_series(q_test, q_test / 2 + 1j * u_test)
    assert abs(closed / series - 1) < 1e-8
rpa_value = bulk_rpa(RS)
assert np.isfinite(rpa_value)
rpa_scale = rpa_value / float(rpa_fit(nbar))
assert abs(rpa_scale - 1) < 0.01
assert abs(bulk_rpa(4.0) / float(rpa_fit(density_of(4.0))) - 1) < 0.01

widths = (4.25 + 0.25 * np.arange(4)) * np.pi / kf
slabs = [slab_energies(width, rpa_scale) for width in widths]
sigma = {key: np.mean([s[key] for s in slabs]) * SURFACE_UNIT
         for key in slabs[0]}
corrections = [(s["reference"] - s["LDA"]) * SURFACE_UNIT for s in slabs]
assert sigma["PBE"] < sigma["LDA"]
assert sigma["reference"] > sigma["PBE"]
assert (sigma["reference"] - sigma["PBE"]
        > abs(sigma["reference"] - sigma["LDA"]))
assert sigma["LDA x"] > sigma["exact x"]

void_lda = solve_void(RS, 16, VALENCE, LDA)
void_pbe = solve_void(RS, 16, VALENCE, PBE, void_lda["density"])
void_large = solve_void(RS, 16, 2 * VALENCE, LDA)
void_small_cell = solve_void(RS, 8, VALENCE, LDA)
void_expanded = solve_void(1.01 * RS, 8, VALENCE, LDA)
delta_pbe, delta_map = change_from_lda(void_lda, PBE)
delta_am05 = change_from_lda(void_lda, AM05)[0]
delta_large = change_from_lda(void_large, PBE)[0]
delta_small_cell = change_from_lda(void_small_cell, PBE)[0]
delta_scf = void_pbe["free"] - void_lda["free"]
near = void_lda["distance"] < void_lda["radius"] + 2
near_share = delta_map[near].sum() / delta_map.sum()
assert void_lda["formation"] > 0
assert delta_pbe < 0 and delta_scf < 0
assert delta_scf <= delta_pbe + 1e-5
assert abs(delta_scf - delta_pbe) * HARTREE_EV < 0.03
assert delta_large < delta_pbe
assert delta_am05 > delta_pbe
assert near_share > 0.7

area = 4 * np.pi * void_lda["radius"]**2
area_large = 4 * np.pi * void_large["radius"]**2
to_ev = area / SURFACE_UNIT * HARTREE_EV
flat_pbe = (sigma["PBE"] - sigma["LDA"]) * to_ev
flat_am05 = (sigma["AM05"] - sigma["LDA"]) * to_ev
flat_large = flat_pbe * area_large / area
thermal = sc.k * TEMPERATURE / sc.e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Electron-sphere radius rs", RS, "bohr", 2)
show("Valence electrons per atom", VALENCE, "", 0)
show("Host electron density", nbar / (BOHR * 1e9)**3, "nm^-3", 1)
show("Stabilizing potential", stabilizing_potential(RS) * HARTREE_EV, "eV")
show("Uniform RPA correlation", rpa_value * HARTREE_EV, "eV/electron")
show("RPA calculated/fit ratio", rpa_scale, "", 5)
show("Thinnest slab", widths[0] * BOHR * 1e9, "nm", 3)
show("Thickest slab", widths[-1] * BOHR * 1e9, "nm", 3)
for key, label in (("LDA x", "LDA exchange"), ("PBE x", "PBE exchange"),
                   ("exact x", "exact exchange"), ("LDA", "LDA xc"),
                   ("PBE", "PBE xc"), ("AM05", "AM05 xc"),
                   ("reference", "RPA-based reference xc")):
    show("Surface energy, " + label, sigma[key], "J/m^2")
show("Surface error, LDA-reference", sigma["LDA"] - sigma["reference"],
     "J/m^2")
show("Surface error, PBE-reference", sigma["PBE"] - sigma["reference"],
     "J/m^2")
show("Smallest reference-LDA over slabs", min(corrections), "J/m^2")
show("Largest reference-LDA over slabs", max(corrections), "J/m^2")
show("Vacancy cell side", void_lda["side"] * BOHR * 1e9, "nm")
show("Vacancy radius", void_lda["radius"] * BOHR * 1e9, "nm")
show("Vacancy sphere area", area * (BOHR * 1e9)**2, "nm^2")
show("Density at void centre / host", void_lda["density"][0, 0, 0] / nbar)
show("Model formation energy, LDA", void_lda["formation"] * HARTREE_EV, "eV")
show("Model formation energy, PBE", void_pbe["formation"] * HARTREE_EV, "eV")
show("PBE-LDA, self-consistent", delta_scf * HARTREE_EV, "eV")
show("PBE-LDA, same density", delta_pbe * HARTREE_EV, "eV")
show("Second-order density response", (delta_scf - delta_pbe) * HARTREE_EV,
     "eV", 5)
show("PBE-LDA share within void radius + 2 bohr", near_share)
show("PBE-LDA, flat-surface estimate", flat_pbe, "eV")
show("PBE direct/flat ratio", delta_pbe * HARTREE_EV / flat_pbe)
show("AM05-LDA, same void density", delta_am05 * HARTREE_EV, "eV")
show("AM05-LDA, flat-surface estimate", flat_am05, "eV")
show("Double-volume void, PBE-LDA", delta_large * HARTREE_EV, "eV")
show("Double-volume direct/flat ratio", delta_large * HARTREE_EV / flat_large)
show("PBE-LDA in 8-atom-volume cell", delta_small_cell * HARTREE_EV, "eV")
show("Perfect-cell sampling error", void_lda["sampling"] * HARTREE_EV, "eV")
show("LDA formation change, lattice +1%, small cell, k-points unconverged",
     (void_expanded["formation"] - void_small_cell["formation"])
     * HARTREE_EV, "eV")
show("Temperature", TEMPERATURE, "K", 0)
show("Entropy-term scale, one kBT", thermal, "eV")
show("Vacancy concentration ratio PBE/LDA",
     np.exp(-delta_scf * HARTREE_EV / thermal), "", 2)
print("success")
```

Output:

```
Electron-sphere radius rs: 2.10 bohr
Valence electrons per atom: 3
Host electron density: 174.0 nm^-3
Stabilizing potential: -2.3851 eV
Uniform RPA correlation: -1.6511 eV/electron
RPA calculated/fit ratio: 1.00004
Thinnest slab: 0.773 nm
Thickest slab: 0.910 nm
Surface energy, LDA exchange: 2.1158 J/m^2
Surface energy, PBE exchange: 1.5316 J/m^2
Surface energy, exact exchange: 1.7219 J/m^2
Surface energy, LDA xc: 2.3477 J/m^2
Surface energy, PBE xc: 2.2475 J/m^2
Surface energy, AM05 xc: 2.3822 J/m^2
Surface energy, RPA-based reference xc: 2.3922 J/m^2
Surface error, LDA-reference: -0.0445 J/m^2
Surface error, PBE-reference: -0.1447 J/m^2
Smallest reference-LDA over slabs: 0.0403 J/m^2
Largest reference-LDA over slabs: 0.0470 J/m^2
Vacancy cell side: 0.6510 nm
Vacancy radius: 0.1603 nm
Vacancy sphere area: 0.3228 nm^2
Density at void centre / host: 0.1050
Model formation energy, LDA: 1.0408 eV
Model formation energy, PBE: 1.0057 eV
PBE-LDA, self-consistent: -0.0351 eV
PBE-LDA, same density: -0.0337 eV
Second-order density response: -0.00140 eV
PBE-LDA share within void radius + 2 bohr: 1.0000
PBE-LDA, flat-surface estimate: -0.2019 eV
PBE direct/flat ratio: 0.1668
AM05-LDA, same void density: 0.1935 eV
AM05-LDA, flat-surface estimate: 0.0695 eV
Double-volume void, PBE-LDA: -0.0875 eV
Double-volume direct/flat ratio: 0.2731
PBE-LDA in 8-atom-volume cell: -0.0309 eV
Perfect-cell sampling error: -0.0787 eV
LDA formation change, lattice +1%, small cell, k-points unconverged: 0.0139 eV
Temperature: 400 K
Entropy-term scale, one kBT: 0.0345 eV
Vacancy concentration ratio PBE/LDA: 2.77
success
```
